**Johnson-noise relaxation of a spin near a metal film, from the local to the ballistic regime**

The program treats a spin at distance $d$ from a film of thickness $t$, conductivity $\sigma$, temperature $T$ and electron mean free path $l$. In the local regime the normal field noise is $S_{zz}=\mu_0^2kT\sigma t/[16\pi d(d+t)]$, and for $d\ll l$ in a thick metal it grows as $\ln(l/d)$. The program asserts the local volume integral, the factor one half for in-plane noise, and the $T_1$ formula against averaged random rotations. It compares the closed Boltzmann depth integrals with numerical solutions, and the specular case with the bulk transverse conductivity. It also asserts the local and logarithmic limits, the effect of finite thickness, and the vanishing of screening at small distance. For the model metal, with $l=33$ nm, the full rate is 0.93 of the local one at 100 nm and 0.20 of it at 1 nm. Between 10 and 1 nm the rate still rises by a factor 3.3, so the output shows slowed growth and no strict saturation.

## Check in Python

```python
"""
Relaxation of a spin 1/2 by magnetic Johnson noise of a metal film.
Result under test (two-sided noise spectrum, z = surface normal):
  local metal:  S_zz = mu0^2 k T sigma t / (16 pi d (d+t)),  S_xx = S_zz/2
  1/T1 = (gamma^2 S_zz/2) (1 + sin(theta)^2/2)
  any mean free path l:  S_zz = mu0^2 k T sigma J / (4 pi l)
  d << l, thick metal: J grows only as a logarithm of l/d.
Symbols: d distance, t thickness, sigma conductivity, T temperature,
theta angle of static field to normal, p specular fraction of the surface,
x = q l with q the in-plane wave number, n = electron direction.
J is dimensionless; lengths in the kernels are in units of l.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.spatial.transform import Rotation


def unit_gauss(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return 0.5 * (nodes + 1), 0.5 * weights


# Directions with n_z > 0; polar axis along y, nodes crowded near that axis
s_node, s_weight = unit_gauss(60)
f_node, f_weight = unit_gauss(40)
polar = (0.5 * np.pi * s_node**3)[:, None]
polar_weight = (1.5 * np.pi * s_node**2 * s_weight)[:, None]
azimuth = (0.5 * np.pi * f_node)[None, :]
azimuth_weight = (0.5 * np.pi * f_weight)[None, :]
NX = np.sin(polar) * np.sin(azimuth)
NZ = np.sin(polar) * np.cos(azimuth)
# factor 4 from the two mirror symmetries, 3/(4 pi) from normalisation
DIRECTION_WEIGHT = (4 * 3 / (4 * np.pi) * np.cos(polar)**2 * np.sin(polar)
                    * polar_weight * azimuth_weight)


def half_space_integral(nx, nz, x, p):
    """Depth integral of field times response for one direction."""
    a = 1 + x * (nz + 1j * nx)
    return 1 / (x * a) + p * nz / a**2


def film_integral(nx, nz, x, thickness):
    """Same for a film with two diffuse faces."""
    a_plus = 1 + x * (1j * nx + nz)
    a_minus = 1 + x * (1j * nx - nz)
    local_part = -np.expm1(-2 * x * thickness) / (2 * x)
    flight_part = nz * (np.exp(-2 * x * thickness) - np.exp(
        -x * thickness - thickness * (1 + 1j * x * nx) / nz)) / a_minus
    return 2 / a_plus * (local_part - flight_part)


def absorbing_depth(x, kernel):
    return np.sum(DIRECTION_WEIGHT * np.real(kernel(NX, NZ, x)))


def noise_integral(delta, kernel):
    """J at delta = d/l, by quadrature in the logarithm of wave number."""
    nodes, weights = unit_gauss(120)
    low, high = np.log(1e-8), np.log(40.0)
    y = np.exp(low + (high - low) * nodes)
    x_values = y / (2 * delta)
    values = np.array([x * absorbing_depth(x, kernel) for x in x_values])
    return np.sum((high - low) * weights * x_values * np.exp(-y) * values)


def half_space(p):
    return lambda nx, nz, x: half_space_integral(nx, nz, x, p)


def film(thickness):
    return lambda nx, nz, x: film_integral(nx, nz, x, thickness)


def logarithmic_limit(delta, p):
    base = -np.log(4 * delta) - np.euler_gamma
    return 0.75 * (base + 0.5) + 0.25 * p * (base - 1 / 6)


# Test: dissipation integral of a perpendicular dipole over a local film
d_test, t_test = 1.0, 2.0
volume = dblquad(lambda r, z: 2 * np.pi * r**3 / (r * r + z * z)**3,
                 d_test, d_test + t_test, 0, np.inf)[0]
assert abs(volume / (np.pi / 2 * t_test / (d_test * (d_test + t_test)))
           - 1) < 1e-6

# Test: parallel dipole; the field with E_z = 0 obeys Faraday's law
X, Y, Z = sp.symbols("X Y Z", positive=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
stream = X / (R * (R + Z))
magnetic_potential = X / R**3
E = (-sp.diff(stream, Y), sp.diff(stream, X), sp.Integer(0))
curl = (sp.diff(E[2], Y) - sp.diff(E[1], Z),
        sp.diff(E[0], Z) - sp.diff(E[2], X),
        sp.diff(E[1], X) - sp.diff(E[0], Y))
point = {X: 0.7, Y: 0.4, Z: 1.3}
for component, axis in zip(curl, (X, Y, Z)):
    rate_of_b = -sp.diff(magnetic_potential, axis)
    assert abs(float((component + rate_of_b).subs(point))) < 1e-10
# and its dissipation in a layer is half that of the perpendicular dipole
intensity = sp.lambdify((X, Y, Z), E[0]**2 + E[1]**2, "numpy")
parallel = dblquad(lambda r, f: r * intensity(r * np.cos(f), r * np.sin(f),
                                              1.0),
                   0, 2 * np.pi, 0, np.inf)[0]
perpendicular = quad(lambda r: 2 * np.pi * r**3 / (r * r + 1)**3,
                     0, np.inf)[0]
parallel_ratio = parallel / perpendicular
assert abs(parallel_ratio - 0.5) < 1e-5

# Test: T1 formula against averaged random rotations plus precession
kick = 1e-4                                  # gamma^2 S_zz * time step
for theta in (0.0, 0.7, np.pi / 2):
    angles = np.sqrt(kick * np.array([0.5, 0.5, 1.0]))
    mean_kick = np.mean([Rotation.from_rotvec(np.array(sign) * angles)
                         .as_matrix() for sign in
                         itertools.product((-1, 1), repeat=3)], axis=0)
    field_axis = np.array([np.sin(theta), 0, np.cos(theta)])
    step = Rotation.from_rotvec(field_axis).as_matrix() @ mean_kick
    eigenvalues = np.linalg.eigvals(step)
    slow = eigenvalues[np.argmin(abs(eigenvalues - 1))]
    predicted = kick / 2 * (1 + np.sin(theta)**2 / 2)
    assert abs(-np.log(abs(slow)) / predicted - 1) < 2e-3


def boltzmann_numeric(nx, nz, x, p, depth):
    """Integrate the kinetic equation inward to the surface and back."""
    s = 1 + 1j * x * nx
    options = dict(method="DOP853", rtol=1e-9, atol=1e-12)
    inward = solve_ivp(lambda z, y: [(s * y[0] - np.exp(-x * z)) / nz,
                                     -np.exp(-x * z) * y[0]],
                       (depth, 0), [0j, 0j], **options).y[:, -1]
    outward = solve_ivp(lambda z, y: [(np.exp(-x * z) - s * y[0]) / nz,
                                      np.exp(-x * z) * y[0]],
                        (0, depth), [p * inward[0], inward[1]],
                        **options).y[:, -1]
    return outward[1]


# Test: closed depth integrals against the numerical kinetic equation
for nx, nz, x in ((0.5, 0.6, 0.7), (-0.3, 0.4, 3.0), (0.1, 0.9, 1.5)):
    for p in (0.0, 0.4, 1.0):
        numeric = boltzmann_numeric(nx, nz, x, p, 30.0)
        assert abs(numeric - half_space_integral(nx, nz, x, p)) < 1e-6
    numeric = boltzmann_numeric(nx, nz, x, 0.0, 1.2)
    assert abs(numeric - film_integral(nx, nz, x, 1.2)) < 1e-6


# Test: specular surface against the bulk transverse conductivity
def bulk_transverse(k):
    return 1.5 / k**3 * ((1 + k * k) * np.arctan(k) - k)


for x in (0.3, 2.0, 20.0):
    fourier = quad(lambda u: bulk_transverse(x * np.sqrt(1 + u * u))
                   * 2 / (np.pi * x * (1 + u * u)**2), 0, np.inf)[0]
    assert abs(absorbing_depth(x, half_space(1.0)) / fourier - 1) < 1e-4

# Test: far limit is local, near limit is logarithmic
for p in (0.0, 1.0):
    assert abs(4 * 100 * noise_integral(100.0, half_space(p)) - 1) < 5e-3
    near = noise_integral(1e-5, half_space(p))
    assert abs(near - logarithmic_limit(1e-5, p)) < 1e-3
    depth_large_x = absorbing_depth(1e4, half_space(p)) * 1e8
    assert abs(depth_large_x - (3 + p) / 4) < 2e-3

# Test: a thick film lacks only the local contribution of deeper layers
missing = (noise_integral(0.1, half_space(0.0))
           - noise_integral(0.1, film(20.0)))
assert abs(missing * 4 * 20.1 - 1) < 0.02


def screening_factor(distance_over_skin):
    """Local half-space noise with eddy screening over that without."""
    D = distance_over_skin

    def integrand(y):
        q = y / (2 * D)
        kappa = np.sqrt(q * q - 2j)
        return (q * q * 2j / (q + kappa)**2).imag * np.exp(-y) / (2 * D)
    return 4 * D * quad(integrand, 0, 50, points=[5 * D, 1, 8],
                        limit=300)[0]


assert abs(screening_factor(1e-3) - 1) < 1e-2

# Worked example: free-electron metal with round parameters
density, sigma, temperature = 6e28, 4e7, 300.0
thickness, frequency = 1000e-9, 100e6
e, m, hbar, k_B, mu0 = (const.e, const.m_e, const.hbar, const.k, const.mu_0)
gamma = (abs(const.value("electron g factor"))
         * const.value("Bohr magneton") / hbar)
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
v_fermi = hbar * k_fermi / m
tau = m * sigma / (density * e**2)
mean_path = v_fermi * tau
assert abs(sigma / mean_path / (e**2 * k_fermi**2 / (3 * np.pi**2 * hbar))
           - 1) < 1e-10
skin = np.sqrt(2 / (mu0 * sigma * 2 * np.pi * frequency))
noise_unit = mu0**2 * k_B * temperature * sigma / (4 * np.pi * mean_path)
rate_unit = gamma**2 / 2 * noise_unit        # static field along normal


def local_noise(d):
    return (mu0**2 * k_B * temperature * sigma * thickness
            / (16 * np.pi * d * (d + thickness)))


print("electron density (1/m^3):", f"{density:.2e}")
print("conductivity (S/m):", f"{sigma:.2e}")
print("temperature (K):", f"{temperature:.0f}")
print("film thickness (nm):", f"{thickness*1e9:.0f}")
print("spin frequency (MHz):", f"{frequency/1e6:.0f}")
print("static field (mT):", f"{2*np.pi*frequency/gamma*1e3:.3f}")
print("gamma (rad/s/T):", f"{gamma:.4e}")
print("Fermi wave number (1/nm):", f"{k_fermi*1e-9:.2f}")
print("Fermi velocity (m/s):", f"{v_fermi:.3e}")
print("scattering time (fs):", f"{tau*1e15:.2f}")
print("mean free path l (nm):", f"{mean_path*1e9:.2f}")
print("skin depth (nm):", f"{skin*1e9:.0f}")
print("hf/kT:", f"{const.h*frequency/(k_B*temperature):.2e}")
print("screening factor at 300 nm, half-space:",
      f"{screening_factor(300e-9/skin):.4f}")
print("parallel/perpendicular noise ratio:", f"{parallel_ratio:.4f}")
print("rate unit, i.e. rate at J=1 (1/s):", f"{rate_unit:.1f}")
print("diffuse rate per unit of ln(l/d) (1/s):", f"{0.75*rate_unit:.1f}")

distances = (1, 3, 10, 30, 100, 300)
film_rates, local_rates = {}, {}
for nm in distances:
    d = nm * 1e-9
    J = noise_integral(d / mean_path, film(thickness / mean_path))
    film_rates[nm] = rate_unit * J
    local_rates[nm] = gamma**2 / 2 * local_noise(d)
    print(f"d={nm} nm: J={J:.4f}, local 1/T1={local_rates[nm]:.1f} 1/s,",
          f"full 1/T1={film_rates[nm]:.1f} 1/s,",
          f"full/local={film_rates[nm]/local_rates[nm]:.3f}")
print("local noise S_zz at 100 nm (T^2/Hz):", f"{local_noise(100e-9):.3e}")
print("full noise S_zz at 100 nm (T^2/Hz):",
      f"{film_rates[100]*2/gamma**2:.3e}")
print("full T1 at 100 nm (ms):", f"{1e3/film_rates[100]:.3f}")
print("full T1 at 10 nm (ms):", f"{1e3/film_rates[10]:.3f}")
print("full T1 at 1 nm (ms):", f"{1e3/film_rates[1]:.3f}")
print("full rate gain, 300 to 100 nm:",
      f"{film_rates[100]/film_rates[300]:.3f}")
print("full rate gain, 10 to 1 nm:", f"{film_rates[1]/film_rates[10]:.3f}")
print("local rate gain, 10 to 1 nm:",
      f"{local_rates[1]/local_rates[10]:.3f}")
for nm in (1, 3):
    delta = nm * 1e-9 / mean_path
    print(f"d={nm} nm, thick metal 1/T1 (1/s): diffuse",
          f"{rate_unit*noise_integral(delta, half_space(0.0)):.1f},",
          f"log formula {rate_unit*logarithmic_limit(delta, 0.0):.1f}")
    print(f"d={nm} nm, thick metal 1/T1 (1/s): specular",
          f"{rate_unit*noise_integral(delta, half_space(1.0)):.1f},",
          f"log formula {rate_unit*logarithmic_limit(delta, 1.0):.1f}")
# Doubling sigma and l at fixed density leaves the rate unit unchanged
for nm in (1, 300):
    cleaner = rate_unit * noise_integral(
        nm * 1e-9 / (2 * mean_path), film(thickness / (2 * mean_path)))
    print(f"rate factor on doubling sigma and l, d={nm} nm:",
          f"{cleaner/film_rates[nm]:.3f}")
print("k_F d at 1 nm:", f"{k_fermi*1e-9:.1f}")
print("verified")
```

Printed output:

```
electron density (1/m^3): 6.00e+28
conductivity (S/m): 4.00e+07
temperature (K): 300
film thickness (nm): 1000
spin frequency (MHz): 100
static field (mT): 3.568
gamma (rad/s/T): 1.7609e+11
Fermi wave number (1/nm): 12.11
Fermi velocity (m/s): 1.402e+06
scattering time (fs): 23.66
mean free path l (nm): 33.17
skin depth (nm): 7958
hf/kT: 1.60e-05
screening factor at 300 nm, half-space: 0.9238
parallel/perpendicular noise ratio: 0.5000
rate unit, i.e. rate at J=1 (1/s): 9730.6
diffuse rate per unit of ln(l/d) (1/s): 7297.9
d=1 nm: J=1.6791, local 1/T1=80612.0 1/s, full 1/T1=16339.1 1/s, full/local=0.203
d=3 nm: J=1.0395, local 1/T1=26817.1 1/s, full 1/T1=10114.5 1/s, full/local=0.377
d=10 nm: J=0.5112, local 1/T1=7989.4 1/s, full 1/T1=4974.4 1/s, full/local=0.623
d=30 nm: J=0.2193, local 1/T1=2611.4 1/s, full 1/T1=2133.5 1/s, full/local=0.817
d=100 nm: J=0.0703, local 1/T1=733.6 1/s, full 1/T1=684.2 1/s, full/local=0.933
d=300 nm: J=0.0207, local 1/T1=206.9 1/s, full 1/T1=201.0 1/s, full/local=0.972
local noise S_zz at 100 nm (T^2/Hz): 4.732e-20
full noise S_zz at 100 nm (T^2/Hz): 4.413e-20
full T1 at 100 nm (ms): 1.462
full T1 at 10 nm (ms): 0.201
full T1 at 1 nm (ms): 0.061
full rate gain, 300 to 100 nm: 3.403
full rate gain, 10 to 1 nm: 3.285
local rate gain, 10 to 1 nm: 10.090
d=1 nm, thick metal 1/T1 (1/s): diffuse 16420.2, log formula 14874.4
d=1 nm, thick metal 1/T1 (1/s): specular 20477.7, log formula 18210.7
d=3 nm, thick metal 1/T1 (1/s): diffuse 10195.5, log formula 6856.7
d=3 nm, thick metal 1/T1 (1/s): specular 12384.6, log formula 7520.6
rate factor on doubling sigma and l, d=1 nm: 1.266
rate factor on doubling sigma and l, d=300 nm: 1.943
k_F d at 1 nm: 12.1
verified
```
